Non-bridging oxygens per silicon in sodium silicate glass

Pure silica glass is a continuous random network. Each silicon sits at the centre of a tetrahedron of four oxygens, and each oxygen joins two silicons. When soda, Na2O, is melted into it, the glass gains oxygen but no new silicon to bind it. If each silicon keeps four oxygen neighbours, then unless all the added oxygen stays apart as free oxide ions, some oxygens end up attached to one silicon instead of two, and the network is cut at those places. Anyone who builds a structural model of such a glass, or converts a composition into a degree of connection, needs to know how many cuts there are.

For the composition x Na2O (1−x) SiO2, where x is the mole fraction of Na2O, and provided that every silicon has four oxygens and every oxygen is bonded to one or two silicons, the number of cut ends per silicon is

y = 2x/(1−x), for 0 ≤ x ≤ 2/3.

**Definitions and atom counts**

A bridging oxygen is bonded to two silicons. A non-bridging oxygen, written NBO, is bonded to one silicon. Contacts between sodium and oxygen are not counted as network bonds, however many oxygens surround a sodium. All amounts below are per formula unit of x Na2O (1−x) SiO2, averaged over the glass.

Each Na2O brings two sodiums and one oxygen; each SiO2 brings one silicon and two oxygens. Hence

N_Na = 2x

N_Si = 1−x

N_O = x + 2(1−x) = 2−x.

Let n_k be the number of oxygens bonded to k silicons. Thus n1 counts the NBO and n2 the bridges. An oxygen with k = 0 is a free oxide ion, surrounded by sodium alone. An oxygen with k = 3 joins three silicons. Larger k is left out.

**The count from the sodium rule**

Soda opens a bridge by the reaction

Si–O–Si + Na2O → 2 (Si–O⁻ Na⁺).

On the left there is one bridging oxygen and one oxygen brought by the soda. On the right both are non-bridging. Each silicon keeps its number of bonds: the first holds on to the old oxygen, and the second exchanges it for the new one. Two sodiums have entered and two NBO have appeared, so there is one NBO per sodium:

n1 = N_Na = 2x.

Division by the number of silicons gives

y = n1/N_Si = 2x/(1−x).

This step uses the sodium rule and the composition. It does not use the fourfold coordination of silicon. That condition does different work: together with the requirement that every oxygen is bonded to one or two silicons, it fixes the number of bridges and allows the sodium rule to be derived.

The rule is a statement about numbers. It does not say that a given sodium belongs to a given NBO. A sodium ion may have several NBO near it, and an NBO several sodiums, while the totals stay equal.

**The sodium rule from the coordination numbers**

Suppose now that every silicon has four oxygen neighbours, and assume nothing about what sodium does. Each oxygen belongs to one of the four classes, so

n0 + n1 + n2 + n3 = 2−x. (A)

The Si–O bonds can be counted from either end. From the silicon end there are 4(1−x). From the oxygen end, an oxygen of class k contributes k bonds. Therefore

n1 + 2n2 + 3n3 = 4(1−x). (B)

The number of bridges drops out if (B) is subtracted from twice (A). The left side becomes

2n0 + 2n1 + 2n2 + 2n3 − n1 − 2n2 − 3n3 = 2n0 + n1 − n3,

and the right side becomes

2(2−x) − 4(1−x) = 4 − 2x − 4 + 4x = 2x.

The result is

n1 + 2n0 − n3 = 2x. (C)

If every oxygen is bonded to one or two silicons, then n0 = n3 = 0 and n1 = 2x = N_Na. The sodium rule is thus a consequence of fourfold silicon together with this condition on the oxygens.

Equation (C) also expresses charge neutrality. Give each silicon the formal charge +4 and each oxygen −2, and let each silicon hand one positive unit to each of its four oxygens. The silicon is then left neutral, and an oxygen with k bonds carries k−2. The free oxide ion has charge −2, the NBO −1, the bridge 0 and the threefold oxygen +1. The sodiums carry +2x in all, so neutrality requires

2x − 2n0 − n1 + n3 = 0,

which is (C) again. These are bookkeeping charges, not the electron distribution in the glass.

Fourfold silicon and the sodium rule, taken together without the condition on the oxygens, do not exclude free oxide ions. With n1 = 2x, equation (C) leaves 2n0 = n3, so one free oxide ion could be balanced by two threefold oxygens. The ratio y is unaffected by such a pairing, but the number of bridges is not. The ideal network used from here on has n0 = n3 = 0.

**Bridges, range and limiting compositions**

With n1 = 2x, equation (B) gives the number of bridges in the ideal network:

2n2 = 4(1−x) − 2x = 4 − 6x

n2 = 2 − 3x.

This cannot be negative, so x ≤ 2/3. At the upper end y = (4/3)/(1/3) = 4: all four oxygens of each silicon are non-bridging, and the tetrahedra are isolated.

For x > 2/3 the ideal condition cannot be met. If threefold oxygens are still absent, (C) gives n1 = 2x − 2n0, and (B) then gives

n2 = [4(1−x) − 2x + 2n0]/2 = 2 − 3x + n0.

Since n2 ≥ 0, at least 3x − 2 free oxide ions per formula unit are required. With that least number,

n1 = 2x − 2(3x−2) = 4(1−x),

so y stays at 4. Further soda adds free oxide and no further NBO per silicon. An implementation should therefore reject x > 2/3 or treat free oxide explicitly. The formula itself would return values above 4, which fourfold silicon cannot have.

At the other end, for small x,

y = 2x(1 + x + …) ≈ 2x.

The leading term counts two NBO per added Na2O in a network that is still almost pure silica. The growth beyond it comes from the denominator, because at fixed total number of formula units each added Na2O replaces an SiO2. In terms of the molar ratio R = N(Na2O)/N(SiO2) = x/(1−x), the law is a straight line, y = 2R.

If y is known and the composition is wanted, the formula is inverted as follows:

y(1−x) = 2x

y = x(2+y)

x = y/(2+y).

The mean number of bridging oxygens around a silicon is 4 − y, since each silicon has four oxygens and y of them, on average, are non-bridging. The number of bridges per silicon is half of this, n2/N_Si = (4−y)/2, because each bridge is shared by two silicons. Confusing these two quantities gives an error of a factor of two.

**When the network cannot be one piece**

Take the N silicons of a finite sample and insert the M bridges one at a time. At first there are N separate pieces. A new bridge either joins two pieces, which lowers their number by one, or closes a ring within one piece, which leaves it unchanged. After M bridges,

number of pieces ≥ N − M.

In the ideal network M/N = (2−3x)/(1−x), so per silicon the bound is

1 − (2−3x)/(1−x) = (1 − x − 2 + 3x)/(1−x) = (2x−1)/(1−x).

For x > 1/2 this is positive, and a large sample cannot be one connected network. The bound does not forbid one large piece among many small ones: at x = 0.6 the count is met by a quarter of the silicons forming a fully bridged network while the rest are isolated tetrahedra. If bonds are paired uniformly at random, each bond is bridging with probability p = (4−y)/4, and an extended piece survives while 3p > 1, that is up to x = 4/7; at x = 0.55 it still holds about half of the silicons. At x = 1/2 each silicon has on average two bridging oxygens, as in a long chain or a ring. For x < 1/2 the bound permits a connected network but does not guarantee one: a silicon-rich part can coexist with small detached groups.

**Counting in networks built at random**

The argument was tested on bond networks of 240 formula units. The bonds of the silicons, four for each, were first distributed at random over the available oxygens. Single bonds were then moved from one oxygen to another until every oxygen had one or two different silicon neighbours. The number of NBO was not prescribed; it was counted at the end.

At seven compositions from x = 0 to x = 2/3 the count equalled the number of sodiums. At x = 0.25, for instance, there were 180 silicons and 120 sodiums, and 120 NBO were found, so y = 120/180 = 0.667. At x = 0.6 there were 96 silicons and 288 NBO, so y = 3.

The pieces behave as the bound requires. The network at x = 0.25 was connected. At x = 0.4 it had 5 pieces and at x = 0.5 it had 13, although the bound would have allowed one. At x = 0.6 there were 96 × 0.5 = 48 bridges, so at least 48 pieces were needed, and 48 were found. Equality means that every bridge joined two pieces, so this particular network contained no rings.

These networks are lists of bonds without positions in space. They test the counting, not whether a real glass obeys the coordination rules. Their piece numbers above the bound depend on the random construction and on the size of the sample (a much larger random network at x = 0.25 contains some detached groups), and they are not predictions for a glass.

**The mean does not fix the distribution**

A silicon with n bridging oxygens is called a Qⁿ unit. If q_n is the fraction of silicons of this kind, the composition fixes one average,

Σ n q_n = 4 − y.

Between the end compositions x = 0, where all silicons are Q⁴, and x = 2/3, where all are Q⁰, it does not fix the separate fractions. The random network at x = 0.25 had q₂ = 0.117, q₃ = 0.433 and q₄ = 0.450. These fractions belong to one sample of 180 silicons and scatter by 0.02 to 0.04 between samples of that size; for bonds paired uniformly at random in a large network they approach the binomial values q₁ = 0.015, q₂ = 0.116, q₃ = 0.386 and q₄ = 0.482. Bonds were then exchanged, at fixed composition and coordination, until no silicon had more than one NBO. The result was q₃ = 0.667 and q₄ = 0.333. The means agree:

2 × 0.117 + 3 × 0.433 + 4 × 0.450 = 3.33

3 × 0.667 + 4 × 0.333 = 3.33.

A measured or simulated Qⁿ distribution can therefore be checked against the composition through its mean. The reverse step, from composition to distribution, needs further information, such as the energies of the different units and the thermal history.

**General balance for other oxides and defects**

Let B be the number of bonds between oxygen and network formers, where the formers may now include aluminium as well as silicon. An NBO is then an oxygen bonded to one former. The two counts that led to (C) become

n0 + n1 + n2 + n3 = N_O

n1 + 2n2 + 3n3 = B,

and twice the first minus the second gives

n1 = 2N_O − B − 2n0 + n3. (D)

Each added unit changes n1 by twice its oxygens minus its network bonds:

• SiO2 with fourfold silicon: 2×2 − 4 = 0.
• Na2O: 2×1 − 0 = +2.
• H2O dissolved as two Si–OH groups: 2×1 − 0 = +2. The hydrogen is not counted as a former.
• Al2O3 with both aluminiums fourfold: 2×3 − 8 = −2, or −1 per aluminium.
• One silicon made fivefold at fixed composition: B rises by 1, so the change is −1.
• At fixed composition and fixed B, the last two terms of (D) give −2 for each free oxide ion and +1 for each threefold oxygen.

The aluminium entry has a simple meaning. By the bookkeeping above, an aluminium of charge +3 that hands one unit to each of four oxygens is left with charge −1. It takes up the charge of one sodium, which then no longer requires an NBO. The entry holds while enough sodium is present; if (D) returned a negative n1, the assumed coordinations could not all be right.

These entries were also tested on networks with 60 Na2O and 180 SiO2, whose ideal count is 120 NBO. With 8 free oxide ions the count changed by −16, with 7 threefold oxygens by +7, and with 10 fivefold silicons by −10. Adding 6 Al2O3 changed it by −12, and adding 5 H2O by +10. The first three exceptions together gave −16 + 7 − 10 = −19, as (D) requires.

**Worked example: 25 mol% Na2O**

Consider a sodium silicate glass with x = 0.25 at room temperature, its structure frozen in on cooling. Per formula unit there are 0.50 Na, 0.75 Si and 1.75 O. The ideal network has

n1 = 2 × 0.25 = 0.50

n2 = 2 − 3 × 0.25 = 1.25

y = 0.50/0.75 = 0.667.

There are two NBO for every three silicons. A silicon has on average 3.33 bridging oxygens, and there are 1.25/0.75 = 1.67 bridges per silicon. Of all oxygens, 0.50/1.75 = 29 % are non-bridging.

Batches are weighed, so the weight fraction is needed too. With molar masses of 61.979 g/mol for Na2O and 60.083 g/mol for SiO2, the mean mass per mole of formula units is

0.25 × 61.979 + 0.75 × 60.083 = 60.557 g/mol,

and the soda content is 0.25 × 61.979/60.557 = 25.6 wt%. The two molar masses are close, so weight and mole percent differ little here. The formula nevertheless requires mole fractions.

For a rough density of 2.4 g/cm³, the number of formula units per volume is the density times the Avogadro constant divided by 60.557 g/mol, which is about 24 nm⁻³. Half as many NBO gives about 12 per nm³. The cube root of the volume per NBO is 0.44 nm. This is a scale for the mean density of cut ends, not a distance between neighbours, which the count does not supply. The density enters these last values but not y.

**How far a real melt may depart from the ideal count**

The following inputs are rough or chosen to show sensitivity; they do not describe a particular measured glass. Each shift is counted per formula unit of the original binary batch and given relative to the ideal n1 = 0.50.

If 2 % of the soda evaporates while the silica stays, the number of NBO falls by 2 % (per formula unit of the depleted glass the fall is only 1.5 %, because the number of formula units shrinks too). So does y, because y = 2R and R is proportional to the soda left.

If 100 g of glass takes up 1 g of Al2O3, for example from an alumina crucible, the added moles per formula unit are 0.01 × 60.557 g/mol divided by the molar mass of Al2O3. Two NBO are lost for each Al2O3, and the shift is −2.4 %. Per silicon, y falls from 0.667 to 0.651. If NBO are instead quoted per tetrahedron, the fourfold aluminiums must be added to the denominator.

By the same arithmetic, 0.03 g of water per 100 g of glass gives +0.4 %. If 0.1 % of the silicons are fivefold, the loss is 0.001 × 0.75 = 0.00075 NBO per formula unit, or −0.15 %. If 0.1 % of the oxygens are threefold, the gain is 0.001 × 1.75 = 0.00175, or +0.35 %.

Free oxide can form by the reaction

2 NBO ⇌ bridge + O²⁻.

In an ideal-mixing estimate its equilibrium constant is K = n0 n2/n1². The earlier balances without threefold oxygen give n1 = 2x − 2n0 and n2 = 2 − 3x + n0, so at x = 0.25

n0 (1.25 + n0) = K (0.50 − 2n0)².

For the chosen value K = 0.01 the solution is n0 = 0.0020. Two NBO are lost for each free oxide ion, which gives a shift of −0.8 %. This shift grows with soda content. With the same K it is −3.6 % at x = 0.5 and −8 % at x = 0.6. At x = 2/3, where n2 = n0, the condition becomes n0 = 0.1 (4/3 − 2n0), so n0 = 0.111 and y = 3.33 instead of 4, a shift of −17 %. Near the soda-rich end the ideal formula is only as good as K is small. Temperature enters through K, and the value that matters for the cold glass is the one at which the reaction froze.

The sizes of the six shifts add up to about 6 %. Their signs differ, so simple addition gives a net change of about −4.6 %. For these inputs, alumina pick-up and soda loss matter most. It is therefore worth analysing the finished glass instead of relying on the weighed batch when y is wanted to better than a few per cent.

The example is a binary glass. Ordinary window glass also contains lime and magnesia, and inserting its soda content alone would undercount the NBO. If calcium and magnesium are treated like sodium, as ions outside the network, each CaO or MgO brings one oxygen and no network bond, and (D) assigns it two NBO. Whether magnesium may be treated in this way is an assumption to be checked for the glass in question.

A glass may also separate into soda-rich and silica-rich regions. Equation (D) is a sum over atoms, so the overall ratio still follows from the overall composition if the coordination rules hold throughout. Within a region large enough for its boundary to be neglected, the local x must be used. The average y then says little about either region, although it remains correct for the whole sample.

The counts for all compositions and the inputs of the example are listed in the numerical output below.

Values computed for the example and the checks

```
Formula units in each network: 240
x | Si | Na | NBO counted | NBO/Si counted | 2x/(1-x) | pieces
0.0000 | 240 | 0 | 0 | 0.0000 | 0.0000 | 1
0.1000 | 216 | 48 | 48 | 0.2222 | 0.2222 | 1
0.2500 | 180 | 120 | 120 | 0.6667 | 0.6667 | 1
0.4000 | 144 | 192 | 192 | 1.3333 | 1.3333 | 5
0.5000 | 120 | 240 | 240 | 2.0000 | 2.0000 | 13
0.6000 | 96 | 288 | 288 | 3.0000 | 3.0000 | 48
0.6667 | 80 | 320 | 320 | 4.0000 | 4.0000 | 80
Least possible number of pieces at x = 0.6: 48
NBO in ideal network at x = 0.25: 120
Change of NBO number, 8 free oxide ions: -16
Change of NBO number, 7 threefold oxygens: +7
Change of NBO number, 10 fivefold silicons: -10
Change of NBO number, 6 Al2O3 added (12 Al): -12
Change of NBO number, 5 H2O added: +10
Change of NBO number, first three together: -19
Q0..Q4 fractions, random network: 0.000 0.000 0.117 0.433 0.450
Q0..Q4 fractions, even network: 0.000 0.000 0.000 0.667 0.333
Mean bridging O per Si: random 3.3333, even 3.3333
Share of Si in largest piece, random network: 1.000
Example: Na2O content: 25.0 mol%, rough density: 2.4 g/cm3
Molar masses Na2O, SiO2: 61.979, 60.083 g/mol
Mean mass per mole of formula units: 60.557 g/mol
Na2O content by weight: 25.59 wt%
Per formula unit: Na 0.50, Si 0.75, O 1.75
Per formula unit: NBO 0.50, bridging O 1.25
NBO per Si: 0.6667; bridges per Si: 1.6667
Share of oxygens that are NBO: 28.57 %
Formula units per volume: 23.87 nm^-3
NBO per volume: 11.93 nm^-3
Cube root of volume per NBO: 0.438 nm
Free oxide ions per formula unit: 0.00197
Shift of NBO count, soda loss 2 %: -2.00 %
Shift of NBO count, Al2O3 1.0 g per 100 g: -2.38 %
Shift of NBO count, water 0.03 g per 100 g: +0.40 %
Shift of NBO count, fivefold Si 0.1 %: -0.15 %
Shift of NBO count, threefold O 0.1 %: +0.35 %
Shift of NBO count, free oxide, K = 0.01: -0.79 %
Largest effect: Al2O3 1.0 g per 100 g; NBO/Si becomes 0.6508
Sum of the sizes of all shifts: 6.07 %
```
